The fastest-growing mound wavelength in linear theory of unstable epitaxy

**1. Definitions and conventions**

Let H(r,t) be the height of a growing film above a flat reference plane, with r = (x,y), and let h = H − Ft be the height measured from the mean surface, which rises at the rate F. The local slope is

m = ∇h.

The surface current J is the volume of material crossing unit length of a line on the surface per unit time. Its unit is nm²/s. The model current is

J = v∇h + K∇(∇²h), with v > 0 and K > 0.

The slope is dimensionless, so v is in nm²/s. The third derivative of h has the unit nm⁻², so K is in nm⁴/s.

A wave of wavelength λ has wavenumber q = 2π/λ. Its growth rate σ refers to amplitude: the amplitude varies as exp(σt), and its square as exp(2σt).

The result to be shown concerns a large, isotropic surface with small slopes and constant v and K. The sinusoidal wave whose amplitude grows fastest has the wavelength

λ* = 2π√(2K/v).

**2. What the two currents do**

The term v∇h points uphill. One cause is the Ehrlich–Schwoebel barrier, an extra energy barrier for an atom that steps down over a terrace edge. Atoms landing on a terrace then attach more often to the ascending step than to the descending one, and the average current runs uphill.

The term K∇(∇²h) smooths. At a hilltop ∇²h is negative, and in a valley it is positive. The gradient of ∇²h therefore points from hilltop to valley, and for K > 0 so does the current. Capillarity gives this form: the chemical potential is proportional to −∇²h, and atoms drift down its gradient. Here K is an effective coefficient, whatever its atomic origin.

**3. The equation of motion**

Consider a fixed patch of area A. Its volume increases by deposition and decreases by outflow through its edge. With no desorption, no voids and no overhangs,

d/dt ∫H dA = FA − ∮J·n dl,

where n is the outward normal. The divergence theorem turns the edge integral into ∫∇·J dA. Since the patch is arbitrary, the integrands must agree:

∂H/∂t = F − ∇·J.

Subtracting the mean growth, and adding a random part η for the irregular arrival of atoms, gives

∂h/∂t = −∇·J + η = −v∇²h − K∇⁴h + η.

The first sign is that of diffusion run backwards. At a hilltop −v∇²h is positive, so the hilltop rises.

The uphill current cannot increase with slope without limit. A simple saturating form is

J_up = v m(1 − |m|²/m0²),

with m0 a slope scale. It is called saturating here because it limits the uphill current, but it does not level off: it is largest at |m| = m0/√3 and points downhill for |m| > m0. Put h = εh₁ with ε small. The first part is of order ε and the correction is of order ε³. To first order the current is v∇h, and m0 does not enter λ*.

**4. Growth rate of one wave**

Leave out the noise and insert

h = A(t) cos(q·r + φ).

Two derivatives of the cosine give ∇²h = −q²h, and applying the operator again gives ∇⁴h = q⁴h. Hence

dA/dt = [−v(−q²) − Kq⁴]A = (vq² − Kq⁴)A,

σ(q) = vq² − Kq⁴.

Long waves grow slowly because their slopes, and hence their currents, are small at a given amplitude, and because the current must fill a large area. Short waves decay because the curvature term has two more powers of q.

**5. The maximum**

Let x = q². For q > 0, x rises steadily with q, so a maximum in x is also a maximum in q and in λ. Completing the square,

σ = vx − Kx²
= −K[x² − (v/K)x]
= −K[(x − v/(2K))² − v²/(4K²)]
= v²/(4K) − K(x − v/(2K))².

The last term is never positive and vanishes at x = v/(2K). Therefore

q*² = v/(2K),

λ* = 2π/q* = 2π√(2K/v),

σ* = v²/(4K).

The boundary between growth and decay follows from σ = 0 with q ≠ 0, which gives q² = v/K and

λ₀ = 2π√(K/v) = λ*/√2.

All waves longer than λ₀ grow. The formula for λ* picks out the fastest of them, not the shortest unstable one.

Some limits show what the result needs. If v → 0 at fixed K, λ* grows without bound and σ* goes to zero. If v ≤ 0, σ is negative for every q > 0 and there is no growing wave. If K → 0 at fixed v, λ* shrinks to zero and σ* diverges, so the continuum model loses its meaning before that limit is reached. In a periodic square of side L the longest wave has length L, so nothing grows if L < λ₀.

**6. Worked example**

Take v = 1 nm²/s and K = 500 nm⁴/s. Then

2K/v = 1000 nm²,
√(2K/v) = 31.62 nm,
λ* = 2π × 31.62 nm = 198.7 nm, or about 0.2 µm.

The neutral wavelength is 198.7/√2 = 140.5 nm. The largest growth rate is

σ* = 1²/(4 × 500) = 5.0 × 10⁻⁴ s⁻¹,

so the amplitude grows by a factor e in 2000 s. At F = 0.28 nm/s this takes 0.28 × 2000 = 560 nm of film.

The growth rate can also be measured without the formula for σ. A cosine of amplitude 0.001 nm is placed on a grid, the full saturating current with m0 = 0.05 is evaluated by finite differences, and the wavelength is varied until the growth rate is largest. The maximum lies at 198.7 nm.

**7. Does random deposition select the same wavelength?**

A real film starts with many waves, fed by noise. Let N be the noise strength:

⟨η(r,t)η(r′,t′)⟩ = N δ(r − r′) δ(t − t′).

To find N, let independent units of volume Ω arrive at random. In area A and time Δt their mean number is n = FAΔt/Ω, and the variance of a Poisson count is also n. The mean height of the patch is Ω/A times the count, so its variance is

(Ω/A)² n = FΩΔt/A.

White noise of strength N, averaged over A and integrated over Δt, has variance NΔt/A. Hence N = FΩ. With Ω = 0.045 nm³ this is 0.28 × 0.045 = 0.0126 nm⁴/s.

Define h_q = ∫h exp(−iq·r) d²r on an area L², and the spectrum S(q,t) = ⟨|h_q|²⟩/L². Each component obeys dh_q/dt = σh_q + η_q. From a flat start,

h_q(t) = ∫₀ᵗ exp[σ(t − s)] η_q(s) ds.

Since ⟨η_q(s)η_q*(s′)⟩ = NL² δ(s − s′), the double time integral in ⟨|h_q|²⟩ reduces to a single one. With u = t − s,

S = N ∫₀ᵗ exp(2σu) du = N[exp(2σt) − 1]/(2σ).

Its dependence on σ is

∂S/∂σ = N ∫₀ᵗ 2u exp(2σu) du > 0.

Thus S rises with σ at every fixed t > 0. Its peak lies where σ is largest, at q*, from the beginning of growth. This rests on white noise and a flat start. Early on the peak is weak: for |σ|t ≪ 1, S ≈ Nt(1 + σt), so it stands above the long-wave level by a fraction of about σ*t.

The width at later times follows by writing q = q* + δ. For small δ, q² − q*² ≈ 2q*δ, so

σ ≈ σ* − 4Kq*²δ² = σ* − 2vδ².

When σ*t is large, so that the factor 1/σ in S can be treated as constant, S near its peak varies roughly as exp(−4vtδ²), a Gaussian of standard deviation 1/√(8vt). At 5000 s this is 0.005 nm⁻¹, or roughly a sixth of q* = 0.0316 nm⁻¹. Here σ*t is only 2.5, and the factor 1/σ widens the peak: the curvature of ln S at q* gives 0.0056 nm⁻¹. The selection is a band, not a single wave.

Twelve simulated surfaces, each a square of side 1600 nm grown for 5000 s with the linear current, gave a spectral peak at 199.0 nm; for twelve such surfaces the fitted peak scatters by about 1 nm. Their mean height variance was 0.1404 nm², against 0.1346 nm² from S summed over the waves of the box. The difference is 4 % of the theoretical value. The finite time step does not explain this excess, since it lowers the expected variance by about 3 %. Measured from that lowered value, the excess is about 7 %. The limited number of random waves gives a mean over twelve such surfaces a typical scatter of about 2.5 %, so this set of random numbers lies unusually high.

**8. Spectral peak and mound spacing**

Different ways of reading a surface give different lengths from the same spectrum. If S is summed over all directions at a given q, the circumference of the ring adds a factor q. The maximum of qS then obeys, in the Gaussian approximation,

1/q* ≈ 8vtδ, so δ/q* ≈ 1/(8vtq*²).

For the example 8vtq*² = 8 × 5000 × 0.001 = 40, which predicts a shift of 2.5 % towards larger q. The full spectrum puts the peak of qS at 193.1 nm, which is 2.8 % below λ*.

In real space one may use the height correlation

C(r) = ∫ S exp(iq·r) d²q/(2π)² = (1/2π) ∫ qS J0(qr) dq,

where the angular average of exp(iq·r) has produced the Bessel function J0. For a narrow ring, C is proportional to J0(q*r). Its derivative is −q*J1(q*r), and the first maximum away from the origin is at the second positive zero of J1, q*r = 7.016. Hence

r₁ = 7.016/q* = 1.117 λ*.

For a one-dimensional set of ripples the correlation is cos(q*r) instead, and the spacing equals λ*.

At 5000 s the ring is not narrow, and the side maximum is at 216.5 nm, or 1.09 λ*. Multiplying the qS peak by the narrow-ring factor gives 193.1 × 1.1166 = 215.6 nm, within 1 nm of this maximum. The error of this estimate depends on time. It is about 4 nm too long at 2000 s, when the ring is broader, changes sign near 4000 s, is nearly 2 nm too short at 10 000 s, and shrinks again as the ring narrows. A measured mound spacing should therefore be compared with λ* after stating how it was read.

**9. When the linear theory ends**

The saturating current weakens the instability as slopes grow. Let s² = ⟨|m|²⟩. While the surface is still nearly Gaussian and isotropic,

⟨m_x²⟩ = ⟨m_y²⟩ = s²/2, ⟨m_x m_y⟩ = 0.

The effect on one wave is found from the correlation of the cubic current with its amplitude, called X here. A fourth moment of Gaussian variables is the sum over the three ways of pairing them. Thus

⟨m_x³X⟩ = 3(s²/2)⟨m_xX⟩,

⟨m_x m_y²X⟩ = (s²/2)⟨m_xX⟩ + 2⟨m_x m_y⟩⟨m_yX⟩ = (s²/2)⟨m_xX⟩.

Adding them,

⟨m_x|m|²X⟩ = 2s²⟨m_xX⟩.

The saturating current therefore acts on average like a linear current with

v_eff = v(1 − 2s²/m0²).

This is a leading-order result in s²/m0². At a given moment the fastest wavelength is 2π√(2K/v_eff) ≈ λ*(1 + s²/m0²). The spectrum itself lags behind this value, because it has accumulated over earlier times.

For the example, linear theory gives an rms slope of 0.0119 at 5000 s, when waves shorter than 10 nm are left out. Then

2s²/m0² = 2 × (0.0119/0.05)² = 0.113.

The uphill coefficient has lost about 11 %, and the momentary fastest wavelength is about 6 % longer. The loss reaches 10 % at about 4850 s, after 1.36 µm of film. These losses are overestimated, since the linear slopes ignore the saturation that they are used to size. With saturation the height variance at 5000 s is a fifth lower, as shown below. Most of it lies near q*, so s² falls by a similar fraction, and the loss is nearer 9 %.

The choice of the 10 nm cutoff matters little. At large q, S ≈ N/(2Kq⁴), and the contribution to s² is (N/4πK) dq/q, or 2.0 × 10⁻⁶ for each factor e in q. This is 1.4 % of s² = 1.42 × 10⁻⁴.

The simulated surfaces of section 7 were grown again with the same noise and the saturating current. At 5000 s their height variance was 0.804 of the linear one. Integrating dS/dt = 2(v_eff q² − Kq⁴)S + N over the same box gives 0.801. Other sets of random numbers give ratios near 0.81, so the agreement is good to about 0.01. The ratio also depends slightly on the shortest wave kept, because the short-wave slopes act from the start: for a large surface the same integration gives 0.80 with waves down to 50 nm and 0.79 with waves down to 10 nm. A modest loss of v near the end thus removes a fifth of the variance, because its effect on the exponent accumulates. Later coarsening, in which mounds merge, is outside this theory.

**10. A second case: a tilted surface**

Suppose the mean surface has slope p, as on a miscut substrate, and write m = p + ∇u with u small. To first order |m|² = p² + 2p·∇u, and the part of the saturating current linear in u is

v[(1 − p²/m0²)∇u − 2p(p·∇u)/m0²].

For waves that vary across the tilt, p·∇u = 0. For waves that vary along it, p(p·∇u) = p²∇u. Hence

v_across = v(1 − p²/m0²), v_along = v(1 − 3p²/m0²).

Each replaces v in σ for its own direction. In this model tilt weakens both instabilities, the one along the tilt more strongly. For m0/√3 < p < m0 waves along the tilt decay while those across it can still grow, and for p > m0 both decay. The cubic form of the current is assumed here, so these thresholds belong to the model and not to miscut surfaces in general.

**11. Other corrections to the wavelength**

Anisotropy. If the uphill coefficients along x and y differ, a wave at angle θ to the x axis has

σ = q²(v_x cos²θ + v_y sin²θ) − Kq⁴.

For each direction the earlier result holds with the bracket in place of v. The largest rate belongs to the axis with the larger coefficient. With v_x = 1 and v_y = 0.5 nm²/s at the same K, the fastest wave still has λ = 198.7 nm and varies along x. The best wave along y has λ = 281.0 nm and a quarter of the growth rate, since σ* varies as v². The mounds become elongated along y.

Higher gradients. Add −Mq⁶ to σ, with M > 0. Then σ = vx − Kx² − Mx³, and setting the derivative to zero gives

v − 2Kx − 3Mx² = 0,

x = [−K + √(K² + 3Mv)]/(3M),

where the positive root is taken because x = q². Choosing a length of 10 nm, so that M = K × (10 nm)² = 50 000 nm⁶/s, gives λ = 211.4 nm, an increase of 6.4 % over λ*.

Temperature. If K/v varies as exp(−E/k_BT), then λ* varies as exp(−E/2k_BT), because it contains the square root of the ratio. For an assumed E = 1 eV, a rise from 850 K to 860 K lengthens λ* from 198.7 to 215.1 nm, or by 8.3 %. The change in growth rate cannot be found from this ratio alone; it needs v and K separately.

**12. Relation to a real film**

The example uses a deposition rate and a layer height suited to GaAs(001) grown by molecular beam epitaxy near 850 K. The rate of 0.28 nm/s is about 1 µm per hour, and a mound width of about 200 nm is assumed. The values of v and K were chosen to give a wavelength of this size; they are not measured constants, and the wavelength is not a prediction for GaAs. Two assumptions are doubtful for such films. The surface is not isotropic; the assumed twofold anisotropy of section 11 illustrates the effect. Nor is a prepared substrate flat. If its initial roughness dominates and its spectrum varies as q⁻², the Gaussian estimate of section 8 shifts the peak of S at 5000 s by 2/40, or 5 %, towards smaller q, and so to longer waves. Maximizing q⁻² exp(2σt) directly gives 5.8 %, or λ ≈ 211 nm; this is a local peak, since q⁻² rises without bound as q → 0.

The continuum picture is also near its limit. At 5000 s the linear theory gives an rms height of 0.37 nm, or 1.3 monolayers of 0.283 nm. At the rms slope a terrace is 0.283/0.0119 ≈ 24 nm wide, so half a wavelength measured along the steepest slope holds about four terraces. A line in another direction crosses fewer. The smooth height h must then be read as an average over islands and steps. For these numbers λ* is best quoted as about 200 nm. The remaining figures are given in the numerical output.

Table of computed values

```
uphill coefficient v = 1.00 nm^2/s
curvature smoothing K = 500 nm^4/s
growth rate of film F = 0.28 nm/s
volume per deposited unit = 0.045 nm^3
noise strength N = 0.0126 nm^4/s
monolayer height = 0.283 nm
slope scale m0 = 0.050
best wavenumber q* = 0.03162 1/nm
best wavelength, formula = 198.7 nm
best wavelength, formula = 0.1987 um
best wavelength, finite differences = 198.7 nm
best wavelength, noisy simulation = 199.0 nm
neutral wavelength = 140.5 nm
largest growth rate = 5.00e-04 1/s
amplitude e-folding time = 2000 s
film grown in that time = 560 nm
example time = 5000 s
film thickness then = 1400 nm
shortest wave kept in rms values = 10 nm
rms height then = 0.367 nm
rms height then = 1.30 monolayers
rms slope then = 0.0119
terrace width at rms slope = 23.8 nm
peak of q*S(q) then, wavelength = 193.1 nm
correlation side maximum then = 216.5 nm
narrow-ring spacing / wavelength = 1.1166
loss of v by slope saturation then = 11.3 %
time at which v has lost 10 % = 4848 s
film thickness at that time = 1358 nm
simulation box side = 1600 nm, runs = 12
box variance, linear simulation = 0.1404 nm^2
box variance, linear theory = 0.1346 nm^2
saturating/linear variance, sim. = 0.804
saturating/linear variance, closure = 0.801
weak-axis v = 0.50 nm^2/s
weak-axis best wavelength = 281.0 nm
weak/strong axis growth rate = 0.250
sixth-order length = 10 nm
sixth-order coefficient M = 50000 nm^6/s
wavelength with sixth-order term = 211.4 nm
sixth-order shift = 6.4 %
temperature = 850 K, change = 10 K
assumed activation energy of K/v = 1.0 eV
wavelength at the higher temperature = 215.1 nm
temperature shift = 8.3 %
```
